# Debye Temperature from Two Phonon Resistivities by Safe Bisection: verification in Python

```python
"""
Result under test: the Bloch-Grueneisen phonon resistivity
    rho(T) = (A/Theta) (T/Theta)^5 J(Theta/T),
    J(x) = integral from 0 to x of t^5 / ((e^t - 1)(1 - e^-t)) dt,
has a ratio r = rho(T_cold)/rho(T_hot) that falls strictly with Theta from
T_cold/T_hot to (T_cold/T_hot)^5, so bisection recovers a unique Theta.
Theta: effective Debye temperature (K); A: material constant, cancels in r;
g(x) = x J'(x)/J(x): logarithmic slope of J.
Film and bulk resistivities are in microohm cm; angular_resistivity,
full_resistivity and two_branch_resistivity omit constant factors, so only
their ratios have meaning.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import hbar, e as charge
from scipy.optimize import brentq

raw_nodes, raw_weights = np.polynomial.legendre.leggauss(64)
NODES = 0.5 * (raw_nodes + 1.0)      # Gauss-Legendre rule on (0, 1)
WEIGHTS = 0.5 * raw_weights
X_CAP = 60.0                         # the integral beyond is below 1e-16


def safe_integrand(t):
    return t**3 * (t / (-np.expm1(-t)))**2 * np.exp(-t)


def naive_integrand(t):
    return t**5 / ((np.exp(t) - 1.0) * (1.0 - np.exp(-t)))


def bloch_integral(x, integrand=safe_integrand):
    upper = np.minimum(np.asarray(x, dtype=float), X_CAP)
    values = integrand(upper[..., None] * NODES)
    return upper * np.sum(WEIGHTS * values, axis=-1)


def log_slope(x):
    return x * safe_integrand(x) / bloch_integral(x)


def model_ratio(theta, cold, hot, integrand=safe_integrand):
    return ((cold / hot)**5 * bloch_integral(theta / cold, integrand)
            / bloch_integral(theta / hot, integrand))


def ratio_slope(theta, cold, hot):
    """d ln r / d ln Theta"""
    return log_slope(theta / cold) - log_slope(theta / hot)


def recover_theta(ratio, cold, hot, low=100.0, high=900.0, tol=1e-6):
    if not (cold / hot)**5 < ratio < cold / hot:
        raise ValueError("ratio outside the Bloch-Grueneisen window")
    while model_ratio(low, cold, hot) <= ratio:
        low /= 2
        if low < 1e-6 * cold:
            raise ValueError("ratio too close to the linear limit")
    while model_ratio(high, cold, hot) >= ratio:
        high *= 2
        if high > X_CAP * hot:
            raise ValueError("ratio too close to the fifth-power limit")
    history = []
    while high - low > tol:
        middle = 0.5 * (low + high)
        value = float(model_ratio(middle, cold, hot))
        history.append((low, high, middle, value))
        if value > ratio:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high), history


# ---------- model: momentum loss summed over angles and electron energies
def angular_resistivity(temperature, theta):
    q_debye = 2.0**(1.0 / 3.0)       # in units of k_F, one electron per atom
    angle_max = 2.0 * math.asin(q_debye / 2.0)
    total = 0.0
    for node, weight in zip(NODES, WEIGHTS):
        angle = angle_max * node
        q = 2.0 * math.sin(angle / 2.0)
        w = theta * q / q_debye / temperature
        y = np.linspace(-w - 40.0, 40.0, 4001)
        occupied = 1.0 / (np.exp(y) + 1.0)
        empty = 1.0 / (np.exp(-(y + w)) + 1.0)
        energy_part = np.sum(occupied * empty) * (y[1] - y[0])
        phonons = 1.0 / math.expm1(w)
        coupling = q                 # q^2/omega with omega proportional to q
        total += (weight * math.sin(angle) * (1.0 - math.cos(angle))
                  * coupling * energy_part * phonons)
    return total


T_COLD, T_HOT = 77.0, 300.0
for trial in (200.0, 330.0, 500.0):
    direct = angular_resistivity(T_COLD, trial) / angular_resistivity(T_HOT, trial)
    assert abs(direct / model_ratio(trial, T_COLD, T_HOT) - 1) < 1e-8

# ---------- integral against high-precision quadrature of its definition
mp.mp.dps = 30


def precise_integral(x):
    return mp.quad(lambda t: t**5 / ((mp.exp(t) - 1) * (1 - mp.exp(-t))),
                   [0, mp.mpf(x) / 2, mp.mpf(x)], method="gauss-legendre")


for x in (0.01, 1.0, 5.0, 20.0):
    assert abs(float(bloch_integral(x) / precise_integral(x)) - 1) < 1e-12
J_infinity = float(120 * mp.zeta(5))
assert abs(bloch_integral(1e4) / J_infinity - 1) < 1e-12
for x in (0.1, 0.2):
    assert abs(4 * bloch_integral(x) / x**4 - (1 - x**2 / 18)) < x**4 / 400

# ---------- cancellation: pointwise, in the integral, in the monotonicity check
small_t = np.logspace(-10, -6, 41)
reference = [mp.mpf(float(t))**5 / (4 * mp.sinh(mp.mpf(float(t)) / 2)**2)
             for t in small_t]
naive_error = max(abs(float(naive_integrand(t) / ref - 1))
                  for t, ref in zip(small_t, reference))
safe_error = max(abs(float(safe_integrand(t) / ref - 1))
                 for t, ref in zip(small_t, reference))
assert safe_error < 3e-15 and naive_error > 1e-9
tiny_theta = T_COLD * np.logspace(-6, -4, 20)
safe_rises = int(np.sum(np.diff(model_ratio(tiny_theta, T_COLD, T_HOT)) >= 0))
naive_rises = int(np.sum(np.diff(
    model_ratio(tiny_theta, T_COLD, T_HOT, naive_integrand)) >= 0))
assert safe_rises == 0 and naive_rises > 0

# ---------- monotonicity and limits of the ratio
theta_grid = np.linspace(10.0, 4000.0, 400)
ratio_grid = model_ratio(theta_grid, T_COLD, T_HOT)
assert np.all(np.diff(ratio_grid) < 0)
assert np.all(ratio_slope(theta_grid, T_COLD, T_HOT) < 0)
assert np.all(np.diff(log_slope(np.linspace(0.05, 50.0, 1000))) < 0)
upper_limit, lower_limit = T_COLD / T_HOT, (T_COLD / T_HOT)**5
assert abs(model_ratio(0.01, T_COLD, T_HOT) / upper_limit - 1) < 1e-8
assert abs(model_ratio(60 * T_HOT, T_COLD, T_HOT) / lower_limit - 1) < 1e-10


def precise_ratio(theta, cold, hot):
    return float((mp.mpf(cold) / hot)**5 * precise_integral(theta / cold)
                 / precise_integral(theta / hot))


step = 1e-3
numeric_slope = (math.log(precise_ratio(330 * (1 + step), T_COLD, T_HOT))
                 - math.log(precise_ratio(330 * (1 - step), T_COLD, T_HOT))) / (2 * step)
assert abs(numeric_slope / ratio_slope(330.0, T_COLD, T_HOT) - 1) < 1e-5

# ---------- recovery of known values from independently computed ratios
round_trip_error = 0.0
for true_theta, cold, hot in ((60.0, 77.0, 300.0), (150.0, 77.0, 300.0),
                              (330.0, 77.0, 300.0), (1200.0, 77.0, 300.0),
                              (330.0, 20.0, 300.0)):
    found, _ = recover_theta(precise_ratio(true_theta, cold, hot), cold, hot)
    round_trip_error = max(round_trip_error, abs(found - true_theta))
assert round_trip_error < 1e-6
for impossible in (1.01 * upper_limit, 0.99 * lower_limit):
    try:
        recover_theta(impossible, T_COLD, T_HOT)
        rejected = False
    except ValueError:
        rejected = True
    assert rejected

# ---------- worked example: copper-like film, rough round values
rho_cold, rho_hot, rho_residual = 0.30, 1.80, 0.10
phonon_cold, phonon_hot = rho_cold - rho_residual, rho_hot - rho_residual
ratio = phonon_cold / phonon_hot
theta, history = recover_theta(ratio, T_COLD, T_HOT)
assert len(history) == math.ceil(math.log2(800.0 / 1e-6))
assert abs(precise_ratio(theta, T_COLD, T_HOT) / ratio - 1) < 1e-8
slope = float(ratio_slope(theta, T_COLD, T_HOT))
theta_up = recover_theta(ratio * 1.001, T_COLD, T_HOT)[0]
theta_down = recover_theta(ratio * 0.999, T_COLD, T_HOT)[0]
assert abs((theta_up - theta_down) / (0.002 * theta / slope) - 1) < 1e-3
naive_shift = abs(float(bloch_integral(theta / T_HOT, naive_integrand)
                        / bloch_integral(theta / T_HOT)) - 1)
assert naive_shift < 1e-13
slope_high_pair = float(ratio_slope(theta, 300.0, 400.0))
slope_low_pair = float(ratio_slope(theta, 5.0, 10.0))
assert abs(slope_high_pair) < 0.1 * abs(slope)
assert abs(slope_low_pair) < 1e-4 * abs(slope)

T_USE = 378.0


def use_resistivity(theta_value):
    return rho_residual + phonon_hot / float(model_ratio(theta_value, T_HOT, T_USE))


rho_use = use_resistivity(theta)
rho_use_proportional = rho_residual + phonon_hot * T_USE / T_HOT

# ---------- neglected effect: wrong residual resistivity
theta_residual = {}
for factor in (0.9, 1.1):
    wrong = factor * rho_residual
    theta_residual[factor] = recover_theta(
        (rho_cold - wrong) / (rho_hot - wrong), T_COLD, T_HOT)[0]

# ---------- neglected effect: expansion softens the phonons at the hot reading
linear_expansion, grueneisen = 1.4e-5, 2.0       # rough, per K and pure number
volume_change = 3 * linear_expansion * (T_HOT - T_COLD)
softening = grueneisen * volume_change


def full_resistivity(temperature, theta_value):
    return ((temperature / theta_value)**5 / theta_value
            * float(bloch_integral(theta_value / temperature)))


theta_expansion = brentq(
    lambda th: full_resistivity(T_COLD, th)
    / full_resistivity(T_HOT, th * (1 - softening)) - ratio, 100.0, 900.0)

# ---------- neglected effect: surface scattering is not simply additive
electron_density = 8.5e28                        # per m^3, rough copper value
k_fermi = (3 * math.pi**2 * electron_density)**(1 / 3)
rho_times_path = hbar * k_fermi / (electron_density * charge**2)   # ohm m^2
thickness = 1.0e-6                               # m


def film_conductivity_fraction(k):
    """film/bulk conductivity, diffuse walls, k = thickness/mean free path"""
    u = NODES
    return 1 - 1.5 / k * np.sum(WEIGHTS * (u - u**3) * (1 - np.exp(-k / u)))


midpoints = (np.arange(1500) + 0.5) / 1500
for k in (1.0, 4.0):
    survival = 1 - np.exp(-k * midpoints[:, None] / midpoints[None, :])
    direct = 1.5 * np.mean((1 - midpoints**2)[None, :] * survival)
    assert abs(direct - film_conductivity_fraction(k)) < 1e-5


def mean_free_path(rho):
    return rho_times_path / (rho * 1e-8)         # m, from microohm cm


def film_resistivity(rho_bulk):
    return rho_bulk / film_conductivity_fraction(thickness / mean_free_path(rho_bulk))


bulk_residual, bulk_cold, bulk_hot = [
    brentq(lambda rb: film_resistivity(rb) - reading, 1e-3, reading)
    for reading in (rho_residual, rho_cold, rho_hot)]
ratio_surface = (bulk_cold - bulk_residual) / (bulk_hot - bulk_residual)
theta_surface = recover_theta(ratio_surface, T_COLD, T_HOT)[0]

# ---------- neglected effect: two phonon branches instead of one
soft_branch, stiff_branch = 0.85 * theta, 1.15 * theta


def two_branch_resistivity(temperature):
    """branches with equal shares at high temperature"""
    return sum(th**2 * full_resistivity(temperature, th)
               for th in (soft_branch, stiff_branch))


theta_pair = {}
for cold, hot in ((77.0, 300.0), (20.0, 77.0)):
    pair_ratio = two_branch_resistivity(cold) / two_branch_resistivity(hot)
    theta_pair[cold] = recover_theta(pair_ratio, cold, hot)[0]
    assert soft_branch < theta_pair[cold] < stiff_branch
assert abs(theta_pair[77.0] - theta_pair[20.0]) > 1.0

# ---------- output
print(f"temperatures: {T_COLD:.0f} K and {T_HOT:.0f} K")
print(f"film resistivity, cold: {rho_cold:.2f} uOhm cm")
print(f"film resistivity, hot: {rho_hot:.2f} uOhm cm")
print(f"residual resistivity: {rho_residual:.2f} uOhm cm")
print(f"phonon part, cold: {phonon_cold:.2f} uOhm cm")
print(f"phonon part, hot: {phonon_hot:.2f} uOhm cm")
print(f"measured ratio r: {ratio:.6f}")
print(f"window for r: {lower_limit:.6f} to {upper_limit:.6f}")
print(f"J at infinity: {J_infinity:.4f}")
for number, (low, high, middle, value) in enumerate(history[:5], 1):
    print(f"step {number}: [{low:.1f}, {high:.1f}] K, mid {middle:.1f} K, r {value:.6f}")
print(f"halvings to 1e-6 K: {len(history)}")
print(f"recovered Theta: {theta:.3f} K")
print(f"Theta/T cold, hot: {theta / T_COLD:.4f}, {theta / T_HOT:.4f}")
print(f"J cold, hot: {bloch_integral(theta / T_COLD):.5f}, {bloch_integral(theta / T_HOT):.6f}")
print(f"g cold, hot: {log_slope(theta / T_COLD):.4f}, {log_slope(theta / T_HOT):.4f}")
print(f"slope dln r/dln Theta, 77/300 K: {slope:.4f}")
print(f"slope, 300/400 K: {slope_high_pair:.4f}")
print(f"slope, 5/10 K: {slope_low_pair:.2e}")
print(f"Theta shift for +1% in r, 77/300 K: {0.01 * theta / slope:.2f} K")
print(f"Theta shift for +1% in r, 300/400 K: {0.01 * theta / slope_high_pair:.1f} K (linear)")
print(f"largest round-trip error: {round_trip_error:.1e} K")
print(f"naive integrand, worst relative error: {naive_error:.1e}")
print(f"safe integrand, worst relative error: {safe_error:.1e}")
print(f"false rises of r in 19 steps, naive: {naive_rises}, safe: {safe_rises}")
print(f"naive/safe relative change of J at 300 K: {naive_shift:.1e}")
print(f"predicted resistivity at {T_USE:.0f} K: {rho_use:.4f} uOhm cm")
print(f"same, phonon part proportional to T: {rho_use_proportional:.4f} uOhm cm")
print(f"same, Theta 10% higher: {use_resistivity(1.1 * theta):.4f} uOhm cm")
print(f"Theta, residual 10% lower: {theta_residual[0.9]:.1f} K")
print(f"Theta, residual 10% higher: {theta_residual[1.1]:.1f} K")
print(f"expansion input: {linear_expansion:.1e} per K, Grueneisen {grueneisen:.1f}")
print(f"volume change: {100 * volume_change:.2f} %, softening {100 * softening:.2f} %")
print(f"Theta at 77 K volume, with expansion: {theta_expansion:.1f} K")
print(f"film thickness: {thickness * 1e9:.0f} nm, density {electron_density:.1e} m^-3")
print(f"resistivity times free path: {rho_times_path:.3e} Ohm m^2")
print(f"bulk residual, cold, hot: {bulk_residual:.4f}, {bulk_cold:.4f}, {bulk_hot:.4f} uOhm cm")
print(f"bulk free path at 77 K, 300 K: {mean_free_path(bulk_cold) * 1e9:.0f}, "
      f"{mean_free_path(bulk_hot) * 1e9:.1f} nm")
print(f"surface-corrected ratio: {ratio_surface:.6f}")
print(f"Theta, surface-corrected: {theta_surface:.1f} K")
print(f"two branches: {soft_branch:.1f} K and {stiff_branch:.1f} K")
print(f"two-branch Theta from 77/300 K: {theta_pair[77.0]:.1f} K")
print(f"two-branch Theta from 20/77 K: {theta_pair[20.0]:.1f} K")
print("success")
```

Printed output:

```
temperatures: 77 K and 300 K
film resistivity, cold: 0.30 uOhm cm
film resistivity, hot: 1.80 uOhm cm
residual resistivity: 0.10 uOhm cm
phonon part, cold: 0.20 uOhm cm
phonon part, hot: 1.70 uOhm cm
measured ratio r: 0.117647
window for r: 0.001114 to 0.256667
J at infinity: 124.4313
step 1: [100.0, 900.0] K, mid 500.0 K, r 0.053683
step 2: [100.0, 500.0] K, mid 300.0 K, r 0.129411
step 3: [300.0, 500.0] K, mid 400.0 K, r 0.084529
step 4: [300.0, 400.0] K, mid 350.0 K, r 0.105202
step 5: [300.0, 350.0] K, mid 325.0 K, r 0.116889
halvings to 1e-6 K: 30
recovered Theta: 323.439 K
Theta/T cold, hot: 4.2005, 1.0781
J cold, hot: 33.46770, 0.316878
g cold, hot: 2.5354, 3.8737
slope dln r/dln Theta, 77/300 K: -1.3383
slope, 300/400 K: -0.0546
slope, 5/10 K: -8.26e-08
Theta shift for +1% in r, 77/300 K: -2.42 K
Theta shift for +1% in r, 300/400 K: -59.3 K (linear)
largest round-trip error: 3.7e-07 K
naive integrand, worst relative error: 5.3e-07
safe integrand, worst relative error: 4.0e-16
false rises of r in 19 steps, naive: 5, safe: 0
naive/safe relative change of J at 300 K: 0.0e+00
predicted resistivity at 378 K: 2.2929 uOhm cm
same, phonon part proportional to T: 2.2420 uOhm cm
same, Theta 10% higher: 2.3035 uOhm cm
Theta, residual 10% lower: 313.0 K
Theta, residual 10% higher: 334.3 K
expansion input: 1.4e-05 per K, Grueneisen 2.0
volume change: 0.94 %, softening 1.87 %
Theta at 77 K volume, with expansion: 313.7 K
film thickness: 1000 nm, density 8.5e+28 m^-3
resistivity times free path: 6.574e-16 Ohm m^2
bulk residual, cold, hot: 0.0697, 0.2730, 1.7750 uOhm cm
bulk free path at 77 K, 300 K: 241, 37.0 nm
surface-corrected ratio: 0.119210
Theta, surface-corrected: 320.2 K
two branches: 274.9 K and 372.0 K
two-branch Theta from 77/300 K: 319.4 K
two-branch Theta from 20/77 K: 299.6 K
success
```
